# Why the N-D line in Mg-doped GaN lies above harmonic scaling

**Question**

I am working through an exercise on hydrogen in magnesium-doped GaN. The infrared spectrum has a hydrogen stretch line at 3125 cm⁻¹, assigned to hydrogen bonded to nitrogen. I am to treat the N-H pair as a diatomic molecule, predict the line after hydrogen is replaced by deuterium, and explain why the observed line is higher than the prediction.

I get something near 2283 cm⁻¹. The observed line is higher by roughly 40 cm⁻¹. The expected explanation is "anharmonicity", but this confuses me. A real bond gets softer when stretched, so its levels crowd together and its fundamental lies *below* the harmonic value. Shouldn't anharmonicity then push the deuterium line down? And how would I know that it is the cause, when nitrogen is tied to a whole crystal?

**Answer**

Your objection is correct as far as it goes: anharmonicity lowers the deuterium line. But it also lowers the hydrogen line from which you started, so what matters is which of the two is lowered by the larger fraction of its harmonic value. I will first fix the harmonic prediction, then find how the lowering depends on mass, and then ask whether it is large enough.

**The harmonic prediction**

Let the hydrogen isotope have mass $m$ and position $x_1$, and let nitrogen have mass $m_N$ and position $x_2$, along the bond. With $x=x_1-x_2-r_e$, the extension from the equilibrium length $r_e$, and force constant $k$,

$$m\ddot x_1=-kx,\qquad m_N\ddot x_2=+kx .$$

Divide each equation by its mass and subtract:

$$\ddot x=-k\left(\frac1m+\frac1{m_N}\right)x=-\frac{k}{\mu}x,\qquad \mu=\frac{m\,m_N}{m+m_N}.$$

Hence $\omega=\sqrt{k/\mu}$. I write $W=\omega/(2\pi c)$ for the harmonic wavenumber and $\nu$ for the wavenumber of the actual transition from the ground level to the first excited level. Formulas are in SI units, and wavenumbers are quoted in cm⁻¹.

The potential comes from the electrons and the nuclear charges. In the Born-Oppenheimer approximation it does not depend on the nuclear masses, so $k$ is common to both isotopes. If the bond were harmonic, $\nu=W$ and

$$\nu_D=\rho\,\nu_H,\qquad \rho=\sqrt{\mu_H/\mu_D}.$$

With atomic masses 1.007825 u (H), 2.014102 u (D) and 14.003074 u (¹⁴N), the reduced masses are $\mu_H=0.94016$ u and $\mu_D=1.76084$ u. Therefore $\rho=0.7307$, and

$$\rho\,\nu_H=0.7307\times3125\ \text{cm}^{-1}=2283\ \text{cm}^{-1},$$

or 283 meV. This agrees with your number.

**How far anharmonicity lowers a line**

Add the next two terms of the potential:

$$V(x)=\tfrac12kx^2+gx^3+qx^4 .$$

For a bond that softens on stretching, $g<0$. Treat both terms as small. In terms of ladder operators $b$ and $b^\dagger$,

$$x=\frac{a}{\sqrt2}X,\qquad X=b+b^\dagger,\qquad a^2=\frac{\hbar}{\mu\omega},$$

$$X|n\rangle=\sqrt{n+1}\,|n+1\rangle+\sqrt n\,|n-1\rangle .$$

*Quartic term, first order.* Applying $X$ twice gives

$$X^2|0\rangle=\sqrt2\,|2\rangle+|0\rangle,\qquad X^2|1\rangle=\sqrt6\,|3\rangle+3|1\rangle .$$

Since $X$ is Hermitian, $\langle n|X^4|n\rangle$ is the squared length of $X^2|n\rangle$. It is $2+1=3$ for $n=0$ and $6+9=15$ for $n=1$. With $x^4=a^4X^4/4$, the transition energy changes by

$$\frac{qa^4}{4}(15-3)=3qa^4 .$$

*Cubic term, second order.* Its first-order shift vanishes because $x^3$ is odd. Apply $X$ once more to the states above:

$$X^3|0\rangle=\sqrt6\,|3\rangle+3|1\rangle,$$

$$X^3|1\rangle=2\sqrt6\,|4\rangle+6\sqrt2\,|2\rangle+3|0\rangle .$$

The second-order shift of level $n$ is the sum over other levels $j$ of the squared matrix element divided by $E_n-E_j=(n-j)\hbar\omega$. Since $x^3=a^3X^3/2^{3/2}$, the common factor is $g^2a^6/(8\hbar\omega)$. The remaining sums are

$$n=0:\quad \frac{6}{-3}+\frac{9}{-1}=-11,$$

$$n=1:\quad \frac{24}{-3}+\frac{72}{-1}+\frac{9}{+1}=-71 .$$

The transition energy therefore changes by

$$\frac{g^2a^6}{8\hbar\omega}(-71+11)=-\frac{15g^2a^6}{2\hbar\omega}.$$

Define the deficit $\Delta=W-\nu$, the amount by which the fundamental lies below the harmonic wavenumber. Then

$$hc\,\Delta=\frac{15g^2a^6}{2\hbar\omega}-3qa^4 .$$

To expose the mass, use $a^2=\hbar/\sqrt{k\mu}$ and $\omega=\sqrt{k/\mu}$. These give $a^4=\hbar^2/(k\mu)$ and $a^6/\omega=\hbar^3/(k^2\mu)$, so

$$hc\,\Delta=\frac{3\hbar^2}{k\mu}\left(\frac{5g^2}{2k}-q\right).$$

The bracket belongs to the potential and is the same for both isotopes. At this leading order the deficit scales as $1/\mu$, whereas the harmonic wavenumber scales as $1/\sqrt\mu$:

$$W_D=\rho W_H,\qquad \Delta_D=\rho^2\Delta_H .$$

The lighter isotope spreads over a wider range of bond lengths and so feels the curve's departure from a parabola more strongly.

**Why the deuterium line appears too high**

The harmonic wavenumber of hydrogen is $W_H=\nu_H+\Delta_H$, not the observed $\nu_H$. Hence

$$\nu_D=W_D-\Delta_D=\rho(\nu_H+\Delta_H)-\rho^2\Delta_H,$$

$$\boxed{\nu_D=\rho\,\nu_H+\rho(1-\rho)\,\Delta_H}$$

This resolves your sign problem. Multiplying the observed hydrogen line by $\rho$ carries over a lowering of $\rho\Delta_H$, but the deuterium line is lowered by $\rho^2\Delta_H$, which is less. The simple prediction is therefore too low by the difference.

I will call $\nu_D-\rho\nu_H$ the excess. For fixed $\Delta_H$ it vanishes as $\rho\to1$, where the isotopes have equal mass, and it is largest at $\rho=1/2$. Here $\rho(1-\rho)=0.1968$, so about a fifth of the hydrogen deficit appears as excess.

The sign depends on the potential. If $g=0$ and $q>0$, the walls are symmetric and steeper than a parabola. Then $\Delta_H<0$, and the deuterium line lies below the harmonic prediction. A positive excess requires $5g^2/(2k)>q$ in this model.

**Is the effect large enough?**

The two observed lines cannot answer this. If I assign the whole rough excess to anharmonicity, the formula returns

$$\Delta_H=\frac{40\ \text{cm}^{-1}}{0.1968}\approx203\ \text{cm}^{-1}.$$

Any other excess would also have returned some deficit. To test the explanation, $\Delta_H$ must come from elsewhere.

One source is the free NH molecule in its triplet ground state. I computed its energy by coupled-cluster theory with single, double and perturbative triple excitations, UCCSD(T), in the cc-pVTZ basis with the nitrogen 1s electrons left uncorrelated. Eight bond lengths from 0.70 to 1.60 Å were joined by a smooth interpolating curve. I then found the vibrational levels without perturbation theory, by diagonalizing the Hamiltonian for the bond length on a fine grid, once for each isotope and without rotation.

| Free NH, cm⁻¹ | H | D |
|---|---:|---:|
| Harmonic $W$ | 3263 | 2384 |
| Fundamental $\nu$ | 3111 | 2303 |
| Deficit $\Delta$ | 152 | 81 |

The deficits have the ratio $81/152=0.53$, which is $\rho^2$ to this accuracy. From the hydrogen values alone, the boxed formula gives a deuterium fundamental of 2303.0 cm⁻¹, while the grid gives 2303.1 cm⁻¹. The leading-order isotope law is thus very good for this curve.

The perturbation formula also shows how the deficit arises. The curve has $k=589.8$ N/m, $g=-6.45\times10^{12}$ J/m³ and $q=9.33\times10^{22}$ J/m⁴. The cubic term lowers the hydrogen line by 322 cm⁻¹ and the quartic term raises it by 170 cm⁻¹. The net lowering of about 152 cm⁻¹ agrees with the grid result. Keeping the cubic term alone would have doubled the answer.

Going from the smaller cc-pVDZ basis to cc-pVTZ changed the deficit by $-4.7$ cm⁻¹ and the excess by $-1.1$ cm⁻¹. At 1.15 Å, a point not used in the interpolation, the curve lies 4.7 cm⁻¹ below the directly computed energy. That is an error in the potential, not in a line position, but the deficit is sensitive to it. The size of the effect can be seen in the cc-pVDZ basis. There the eight-point curve gives a deficit of 157 cm⁻¹ and an excess of 31 cm⁻¹, while polynomials in $1/r$ fitted to eleven bond lengths from 0.70 to 1.65 Å give deficits between about 159 and 164 cm⁻¹, depending on the degree, and an excess of 31 to 32 cm⁻¹. In cc-pVTZ, eight other bond lengths from 0.76 to 1.46 Å, fitted by a polynomial in $1/r$, give $W=3267$ and $\nu=3110$ cm⁻¹ for hydrogen. The fundamental hardly moves, but the deficit rises from 152 to 157 cm⁻¹ and the excess from 30.1 to 30.7 cm⁻¹, $k$ becomes 591.2 N/m, and $g$ and $q$ change by about 1 %. I therefore take the deficit as uncertain by roughly 10 cm⁻¹, which corresponds to about 2 cm⁻¹ in the excess. The basis shifts just quoted are no larger than this fitting error, so they do not establish convergence with basis size. The calculation also omits core correlation, higher excitations and the remaining basis error.

Now assume that the N-H bond in GaN has the same deficit. Then

$$\rho(1-\rho)\Delta_H=0.1968\times152\ \text{cm}^{-1}\approx30\ \text{cm}^{-1},$$

which moves the prediction from 2283 to about 2313 cm⁻¹. Anharmonicity of the stretch has the right sign and supplies most of the rough 40 cm⁻¹. About 10 cm⁻¹ is left over.

**What the crystal does to the nitrogen**

You might expect the lattice to make nitrogen effectively heavier. In the extreme case of an immovable nitrogen, $\mu$ becomes $m$, and the prediction drops to

$$3125\ \text{cm}^{-1}\times\sqrt{m_H/m_D}=2211\ \text{cm}^{-1},$$

which is the wrong direction. That limit requires the springs holding nitrogen to be much stiffer than the N-H bond. A better model ties nitrogen to a fixed cage by a spring $K=m_N\omega_c^2$, where $\omega_c$ is the frequency nitrogen would have in the cage without hydrogen. The corresponding wavenumber $\nu_c$ is roughly 600 cm⁻¹, far below the stretch.

In the coordinates $\sqrt m\,x_1$ and $\sqrt{m_N}\,x_2$, measured from equilibrium, the squared frequencies are the eigenvalues of

$$\begin{pmatrix} k/m & -k/\sqrt{m\,m_N}\\ -k/\sqrt{m\,m_N} & k/m_N+\omega_c^2\end{pmatrix}.$$

Without $\omega_c^2$, the stretching eigenvector is proportional to $(1/\sqrt m,\,-1/\sqrt{m_N})$. The squared share of nitrogen in it is

$$\frac{1/m_N}{1/m+1/m_N}=\frac{m}{m+m_N}=\frac{\mu}{m_N}.$$

To first order, the cage adds this share times $\omega_c^2$ to the squared frequency. If the line rises by a small amount $s$, the square of its wavenumber rises by about $2\nu s$, so

$$s=\frac{\nu_c^2}{2\nu}\,\frac{\mu}{m_N}.$$

Since $\mu_D/\mu_H=\rho^{-2}$ and, to this accuracy, $\nu_H/\nu_D=\rho^{-1}$, the rises are related by $s_D=\rho^{-3}s_H$. Deuterium gains more because nitrogen has a larger share in the N-D stretch, which gives $\rho^{-2}$, and because the same rise in squared wavenumber shifts a lower line further, which gives $\rho^{-1}$. The numbers are

$$s_H=3.9\ \text{cm}^{-1},\qquad s_D=9.9\ \text{cm}^{-1}.$$

The observed hydrogen line already contains $s_H$, and harmonic scaling passes on $\rho s_H$. The lattice part of the excess is therefore

$$s_D-\rho s_H=9.9-0.7307\times3.9\approx7\ \text{cm}^{-1}.$$

Diagonalizing the matrix, with $k$ readjusted to keep the hydrogen line at 3125 cm⁻¹, gives 7.6 cm⁻¹. For cage wavenumbers of 500 and 700 cm⁻¹ it gives 5 and 11 cm⁻¹. Replacing the fixed cage by one free gallium atom on the same spring changes the 7.6 cm⁻¹ by only 0.1 cm⁻¹.

**What bending does**

Hydrogen can also swing sideways in two directions. Suppose the restoring torque per unit angle, $\kappa$, is independent of bond length. The moment of inertia is $\mu r^2$, so the bending frequency is $\sqrt{\kappa/\mu}/r$. Two bends have a combined zero-point energy of $2\times\tfrac12hc\nu_b=hc\nu_b$ at $r_e$, and at other lengths

$$U(r)=hc\,\nu_b\,\frac{r_e}{r}.$$

This energy falls as the bond lengthens, so it pulls the bond into the softer part of its curve. The curvature of $U$ itself stiffens the bond and takes back about a third of the resulting lowering. I added $U$ to the computed NH potential with a rough $\nu_b=800$ cm⁻¹ for hydrogen and $\rho\nu_b$ for deuterium. The hydrogen deficit grew by 20 cm⁻¹ and the excess by 4 cm⁻¹, again about a fifth.

This is an estimate of size. Using $U(r)$ as a potential averages over the bends as if they were faster than the stretch, whereas they are slower. For a Morse curve with the same harmonic wavenumber and nearly the same deficit, solving the stretch and the bends together reduces the added deficit from 18 to 13 cm⁻¹, and leaves an added excess of 2.6 cm⁻¹, so the 20 and 4 cm⁻¹ above should probably be reduced by about 30 %. In addition, the real angular stiffness may vary with bond length.

**Comparison with the real material**

| Contribution to the excess | cm⁻¹ |
|---|---:|
| Anharmonic stretch | 30 |
| Lattice | 8 |
| Bending | 4 |
| Sum, before rounding | 41.5 |

The sum puts the deuterium line near 2325 cm⁻¹, or 288 meV. Its closeness to the rough observed excess should not be taken as a measure of accuracy. The cage and bending wavenumbers are rough model values, chosen to be of the size of lattice and bending vibrations, and the three parts were simply added.

The weakest assumption is that a bond in the crystal has the anharmonicity of free NH. In GaN the nitrogen also has metal neighbours, and the surroundings act on the hydrogen. Each 10 cm⁻¹ of error in $\Delta_H$ moves the deuterium prediction by 2 cm⁻¹. If the crystal raised the deficit from 152 to 203 cm⁻¹, the stretch alone would account for the whole 40 cm⁻¹, and the other parts would then overshoot. A calculation of the potential curve for the actual defect would be needed to settle the division.

Thermal excitation of the stretch does not alter the argument. At 300 K the first excited level has a population of about $3\times10^{-7}$ relative to the ground level. The lattice can still shift both lines with temperature, an effect left out here, so the two lines should be compared at the same temperature.

For your exercise, I would write that harmonic scaling gives 2283 cm⁻¹ and that the observed line is higher mainly because anharmonicity lowers the N-H line by a larger fraction than the N-D line. In these estimates that accounts for 70 to 75 % of the excess, and the motion of nitrogen against the lattice and the coupling to bending plausibly supply the rest.
